# Why manganese cannot form its barrier by reducing silica to pure silicon

Take pure solid manganese and silica at fixed temperature and pressure, and let them react to pure solid products. Bulk Gibbs energy is extensive: doubling every amount doubles it. Pure phases contain no concentration that could change as the reaction advances, so each reaction event changes the Gibbs energy by the same amount. After $\xi$ events the change is $\xi\,\Delta G_1$, and the sign of one energy decides between no reaction and complete reaction. Conservation of atoms fixes the coefficients,

$$2\,\mathrm{Mn}+\mathrm{SiO_2}\rightarrow 2\,\mathrm{MnO}+\mathrm{Si}.$$

The answer also cannot depend on the zero of energy chosen for each element. With $g_M$ and $g_S$ the free energies of formation of MnO and SiO$_2$ per formula unit, and with the elements, including O$_2$ gas at 1 bar, as zero, the invariant combination is

$$\Delta G_1=2g_M-g_S .$$

The one O$_2$ molecule used in forming 2MnO cancels the one used in forming SiO$_2$.

## The counter-example

The claim to be tested is that manganese in a copper film makes its barrier by this reaction, leaving pure silicon. Consider a 100 nm Cu film with 5 at.% Mn on 200 nm of silica at 673 K, where $kT=0.0580$ eV. The desired barrier is 3 nm of MnO.

Rough formation enthalpies are $-4.0$ eV for MnO and $-9.4$ eV for SiO$_2$. Rough standard entropies, in units of $k$, are 3.8 (Mn), 2.3 (Si), 25.0 (O$_2$), 7.2 (MnO) and 5.0 (SiO$_2$). All are taken as constant in temperature. From $g=\Delta H-T\Delta S$,

$$g_M=-4.0-(7.2-3.8-12.5)(0.0580)=-3.47\ \text{eV},$$

$$g_S=-9.4-(5.0-2.3-25.0)(0.0580)=-8.11\ \text{eV}.$$

Hence

$$\Delta G_1=2(-3.472)+8.107\approx +1.16\ \text{eV}\quad(112\ \text{kJ/mol}).$$

The reaction is uphill even for pure manganese. Dilution makes it worse. If Mn in Cu is an ideal solute, its chemical potential is lowered by $-kT\ln 0.05=0.174$ eV. Two atoms are consumed, so the cost rises to $1.16+2(0.174)=1.51$ eV.

Heating does not rescue the claim. In this model $\Delta G_1=1.40\ \text{eV}-4.10\,kT$, which is 1.29 eV at 300 K and remains positive throughout 300–1200 K. The formal sign change near 4000 K lies far outside the range where a model of solid phases with constant entropies has meaning.

## The general statement

Two additions could change the verdict: manganese silicates, which bind the oxide product, and a phase that binds the silicon. Let $e_1$ and $e_2$ be the energies of forming MnSiO$_3$ and Mn$_2$SiO$_4$ from their oxides, both negative, with the entropy of that step neglected. Let a silicide MnSi have free energy $-B$ relative to its elements. Define

$$C=\Delta G_1+\min(2e_1,e_2).$$

**Statement.** Suppose that the possible phases are Mn, Si, MnO, SiO$_2$, MnSiO$_3$, Mn$_2$SiO$_4$, MnSi and O$_2$ at 1 bar, all pure, that $g_M<0$, and that no oxygen enters. Then Mn and SiO$_2$ together have the lowest Gibbs energy if $C\ge 0$ and $B\le C$. If $C<0$ or $B>C$, some reaction between them is downhill.

**Proof.** Write $e=\min(e_1,e_2/2)$, so that $C=\Delta G_1+2e$. Assign one number to each element:

$$\mu_{\rm Mn}=0,\qquad \mu_{\rm O}=g_M+e,\qquad \mu_{\rm Si}=g_S-2\mu_{\rm O}.$$

Inserting $\mu_{\rm O}$ gives $\mu_{\rm Si}=g_S-2g_M-2e=-C$. Now compare the free energy of each phase with the sum of these numbers over its atoms.

- For Mn and SiO$_2$ the two are equal, by construction.
- For Si, $0\ge -C$, because $C\ge0$.
- For MnO, $g_M\ge g_M+e$, because $e<0$.
- For MnSiO$_3$ the atomic sum is $\mu_{\rm Si}+3\mu_{\rm O}=g_S+\mu_{\rm O}=g_S+g_M+e$. The phase has $g_M+g_S+e_1$, which is no lower.
- For Mn$_2$SiO$_4$ the atomic sum is $g_S+2\mu_{\rm O}=g_S+2g_M+2e$. The phase has $2g_M+g_S+e_2$, which is no lower.
- For MnSi, $-B\ge -C$, because $B\le C$.
- For O$_2$, $0\ge 2\mu_{\rm O}$, because $g_M+e<0$.

Any final state therefore has a Gibbs energy no lower than the sum of $\mu$ over all its atoms. The atoms are those of the initial state, for which that sum equals the Gibbs energy. No final state can lie lower.

For the converse, the reactions

$$3\,\mathrm{Mn}+3\,\mathrm{SiO_2}\rightarrow2\,\mathrm{MnSiO_3}+\mathrm{MnSi},$$

$$3\,\mathrm{Mn}+2\,\mathrm{SiO_2}\rightarrow\mathrm{Mn_2SiO_4}+\mathrm{MnSi}$$

change $G$ by $2(g_M+g_S+e_1)-B-3g_S=\Delta G_1+2e_1-B$ and by $(2g_M+g_S+e_2)-B-2g_S=\Delta G_1+e_2-B$. The smaller value is $C-B$, which is negative when $B>C$. If pure Si is released instead, one Mn fewer is consumed and $B$ is absent, so the smaller value is $C$. This completes the proof.

With rough values $e_1=-0.26$ eV and $e_2=-0.51$ eV, $C=1.16-0.52=0.64$ eV. Silicate formation cuts the cost almost by half but does not remove it. The difference between $2e_1$ and $e_2$ is too small for these data to say which silicate is preferred.

## The same result seen through oxygen

Let $\mu_{\rm O}$ now be the actual oxygen potential per atom, relative to half an O$_2$ molecule at 1 bar. Beside pure Mn, MnO is stable when $\mu_{\rm O}\ge g_M=-3.47$ eV. Pure Si escapes oxidation when $\mu_{\rm O}\le g_S/2=-4.05$ eV. These ranges do not overlap, and the gap between them is $g_M-g_S/2=\Delta G_1/2=0.58$ eV. If only the elements and the two simple oxides can form, manganese stays metallic between these limits while silicon is oxidized. With silicates allowed, manganese touching silica is oxidized to silicate already above about $g_M+e_1=-3.73$ eV.

A strongly negative formation energy for MnO is thus not enough. Unless silicate formation or a silicon sink helps, it must be more negative than that of silica *per oxygen atom*. A hypothetical metal oxide 1.5 eV more stable than MnO would meet this condition, since $-4.97<-4.05$, and its metal would reduce silica to silicon.

## How strong must a silicon sink be?

Silicon can also dissolve in the copper. Let its excess energy there be $w$ relative to pure Si, and let $n_i$ be the numbers of Mn, Si and Cu atoms in the film, with total $N$ and fractions $x_i=n_i/N$. After $n_{\rm Si}$ reactions the part of the free energy that changes is

$$G=n_{\rm Si}(\Delta G_1+w)+kT\sum_i n_i\ln\frac{n_i}{N}.$$

One more reaction has $dn_{\rm Si}=1$ and $dn_{\rm Mn}=-2$. The derivative of the sum is $\sum_i dn_i\ln x_i+\sum_i dn_i-dN$, whose last two terms cancel. Setting $dG=0$ gives

$$\Delta G_1+w+kT(\ln x_{\rm Si}-2\ln x_{\rm Mn})=0,$$

$$x_{\rm Si}=x_{\rm Mn}^2\,e^{-(\Delta G_1+w)/kT}.$$

Some reaction now always occurs, because the first few dissolved atoms gain unlimited mixing entropy per atom. The question is how much. Choose $w=-0.40$ eV, a model value that favours the reaction. Then

$$x_{\rm Si}=(0.05)^2e^{-0.762/0.0580}\approx5\times10^{-9}.$$

The film has 8500 metal atoms per nm$^2$ of area, and each Si atom released leaves two MnO units of 0.022 nm$^3$. The layer thickness is

$$2(4.9\times10^{-9})(8500)(0.022)\approx2\times10^{-6}\ \text{nm},$$

which is no layer at all.

For 3 nm of MnO, $3/(2\times0.022)=68$ Si atoms per nm$^2$ must dissolve. This makes $x_{\rm Si}=0.0081$ and leaves $x_{\rm Mn}=0.0342$. Solving the equilibrium condition for $w$,

$$w=-1.16+0.0580\,(2\ln0.0342-\ln0.0081)\approx-1.27\ \text{eV}.$$

The sink must bind silicon about three times as strongly as assumed.

The silicide route is closer to balance. With a rough binding $B=0.7$ eV, pure Mn gives $C-B=-0.06$ eV, too near zero for rounded data to decide. Manganese-rich silicides were left out. One that is stable beside Mn binds at least as much energy per Si as MnSi, since otherwise it would decompose into Mn and MnSi; including them can only favour reaction with pure Mn. In the alloy, MnSi formation consumes three dissolved Mn atoms and the balance becomes $-0.06+3(0.174)=+0.46$ eV.

## Extra oxygen

For $\mathrm{Mn}+\tfrac12\mathrm{O_2}\rightarrow\mathrm{MnO}$ with Mn at activity $a=0.05$, the reaction is downhill when

$$\tfrac12kT\ln\frac{p_{\rm O_2}}{1\ \text{bar}}>g_M-kT\ln a.$$

The threshold is of order $10^{-47}$ Torr, a measure of oxygen potential rather than a realizable gas pressure. The corresponding threshold for oxidizing copper to Cu$_2$O is of order $10^{-15}$ Torr, uncertain by about a factor of ten because the enthalpy is rounded. Between them lies a wide range in which manganese oxidizes and copper does not.

Water can supply the oxygen. With rough data for H$_2$O, $\mathrm{Mn}+\mathrm{H_2O}\rightarrow\mathrm{MnO}+\mathrm{H_2}$ has a standard free energy of $-1.29$ eV. For dissolved Mn it runs forward when

$$\frac{p_{\rm H_2O}}{p_{\rm H_2}}>\frac{e^{-1.29/0.0580}}{0.05}\approx4\times10^{-9}.$$

The amount of water must also suffice. Three nanometres of MnO need $3/0.022=136$ oxygen atoms per nm$^2$. Spread through 200 nm of silica this is 0.68 water molecules per nm$^3$. With 0.045 nm$^3$ per SiO$_2$ unit and molar masses of 18.0 and 60.1 g/mol, the water content is $0.68\times0.045\times18.0/60.1\approx0.9\%$ of the silica's weight, if all of it reacts.

The silica need not be reduced. In $\mathrm{Mn}+\mathrm{SiO_2}+\tfrac12\mathrm{O_2}\rightarrow\mathrm{MnSiO_3}$ the silicon stays oxidized, and the free energy for pure Mn is $g_M+e_1=-3.73$ eV.

## How firm the conclusions are

For $\Delta G_1$, the neglected effects are a heat-capacity mismatch of $2k$ (0.03 eV), rounding of the enthalpies (0.15 eV), the extra energy of glass over crystal (a generous allowance of 0.10 eV, close to the enthalpy difference; the free-energy difference at 673 K is smaller because the glass has the higher entropy) and 1 GPa of stress (0.03 eV). Together they reach 0.31 eV, well below 1.16 eV. Non-ideal mixing of two Mn atoms may add 0.20 eV in the alloy. If all 0.51 eV helps the reaction and $w$ stays at $-0.40$ eV, the MnO thickness is still only 0.01 nm.

The silicate route is less certain. The same 0.51 eV raises its limit from 0.04 nm to 18 nm of MnSiO$_3$ with silicon dissolved in copper. Moreover, this route consumes three SiO$_2$ units per Si released, so the glass allowance alone could reach 0.30 eV, and its larger volume change makes the 1 GPa stress term about 0.13 eV rather than 0.03 eV. These data do not exclude silicate formation with silicon dissolving in the metal. Nor do they exclude silicate and silicide forming together in the alloy, since that balance of $+0.46$ eV is smaller than the possible corrections.

Interfaces break the scaling argument of the opening, because their energy grows with area rather than volume. A gain of 1 J/m$^2$, or 6.24 eV/nm$^2$, pays the alloy cost with pure silicon as product up to a thickness $6.24(2\times0.022)/1.51=0.18$ nm. This is less than the 0.28 nm cube root of the MnO volume. If the silicon dissolves in the copper with $w=-0.40$ eV, the same gain pays for about 0.4 nm. For MnO, interface bonding may therefore produce a layer of roughly monolayer thickness, but averaged over 3 nm it contributes only 0.09 eV per reaction. The silicate route is cheaper. There the same gain pays for about 0.7 nm of MnSiO$_3$ with pure silicon as product, and for about 3.5 nm if the silicon dissolves in the copper with $w=-0.40$ eV. All these thicknesses are break-even values against having no layer, not equilibrium thicknesses. Once the interface is covered the gain stops growing, while each further reaction still costs bulk energy, so the free-energy minimum lies near the range of the bonding. If the gain builds up as $1-e^{-t/0.3\,\text{nm}}$, the minimum for silicate with dissolved silicon is near 0.8 nm for 1 J/m$^2$ and 1.2 nm for 4 J/m$^2$. Interface bonding can thus stabilize a thin silicate layer, but in this model it does not by itself drive growth to 3 nm.

One assumption that a real structure can break is the closed oxygen supply: deposited silica can hold water, and a film can meet residual gas. With water and hydrogen at equal pressures, the alloy's free-energy change goes from $+1.51$ eV per two Mn atoms to $-1.29+0.17=-1.12$ eV per Mn atom. These are equilibrium limits; they say what can form, not how fast. The main values are in the numerical output below.

## Table of computed values

```
temperature: 673 K
kT: 0.0580 eV
rough formation enthalpies (eV): {'MnO': -4.0, 'SiO2': -9.4, 'Cu2O': -1.7, 'H2O': -2.5}
rough standard entropies (k_B): {'Mn': 3.8, 'Si': 2.3, 'O2': 25.0, 'MnO': 7.2, 'SiO2': 5.0, 'Cu': 4.0, 'Cu2O': 11.0, 'H2': 16.0, 'H2O': 23.0}
reaction enthalpy: 1.40 eV
reaction entropy: 4.10 k_B
Gf MnO: -3.472 eV
Gf SiO2: -8.107 eV
cost of 2Mn+SiO2->2MnO+Si: 1.162 eV
same cost: 112 kJ/mol
cost at 300 K: 1.294 eV
formal sign-change temperature: 3963 K
mu_O threshold, pure Mn/MnO: -3.472 eV
mu_O threshold, Si/SiO2: -4.053 eV
rough MnSiO3 energy from oxides: -0.26 eV
rough Mn2SiO4 energy from oxides: -0.51 eV
cost per Si with silicate: 0.642 eV
sink threshold from phases, MnO: 1.162 eV
sink threshold from phases, silicate: 0.642 eV
Cu film 100 nm, silica 200 nm, target 3 nm
Mn atomic fraction: 0.05
metal atoms in film: 8500 per nm2
volumes MnO 0.022, MnSiO3 0.059, SiO2 glass 0.045 nm3
model excess energy w of Si in Cu: -0.40 eV
cost with Mn in Cu, pure Si product: 1.510 eV
Si fraction, MnO route: 4.90e-09
MnO thickness, Si dissolved in Cu: 1.83e-06 nm
Si fraction, silicate route: 3.83e-05
MnSiO3 thickness, Si dissolved in Cu: 3.84e-02 nm
Si fraction needed for target: 0.0081
Mn fraction left at target: 0.0342
w needed for target: -1.274 eV
O2 pressure threshold, Mn in Cu: 3.0e-47 Torr
O2 pressure threshold, Cu2O: 4.6e-15 Torr
Mn+H2O->MnO+H2, pure Mn: -1.291 eV
threshold p(H2O)/p(H2), Mn in Cu: 4.3e-09
oxygen atoms needed for target: 136 per nm2
water needed in silica: 0.92 percent of weight
rough MnSi binding: 0.70 eV
silicate + silicide, pure Mn: -0.058 eV
silicate + silicide, Mn in Cu: 0.463 eV
neglected: heat capacity mismatch 2 k_B: 0.030 eV
neglected: rounding of enthalpies: 0.150 eV
neglected: rough glass energy: 0.100 eV
neglected: stress of 1 GPa: 0.031 eV
neglected: non-ideal Mn, two atoms: 0.200 eV
sum for pure phases: 0.311 eV
sum for alloy: 0.511 eV
MnO thickness, all errors helping: 1.23e-02 nm
MnSiO3 thickness, all errors helping: 18.44 nm
interface gain 1 J/m2 at target: 0.092 eV per reaction
MnO thickness paid by 1 J/m2: 0.18 nm
```
